\section*{The Caroli transmission formula: two derivations for a tight-binding conductor, part 1}

(Sections cited here and not found follow in the second part.)

\section{Transmission from scattering states}

A calculation of the resistance of a grain boundary in a metal line must decide how many atomic layers on each side of the boundary enter the matrix to be inverted. The decision hangs on the formula
\begin{equation}
T(E)=\mathrm{Tr}\,[\Gamma_L G\,\Gamma_R G^\dagger],
\label{eq:caroli}
\end{equation}
in which every matrix has the size of the chosen region and the rest of the wire enters through $G$ and the two matrices $\Gamma$. The derivation will show that the cut may be placed anywhere, provided that everything outside it has the Hamiltonian of the perfect lead and that the region is long enough for no matrix element to link the two leads directly. Layers still disturbed by the boundary must be inside. Further clean layers cost time and change nothing.

\subsection{The model and its elimination}

The electrons are noninteracting, or move in a fixed mean field. The basis is orthonormal. The wire is divided into a left lead $L$, a finite conductor $C$ and a right lead $R$, with no direct link between the leads:
\begin{equation}
H=\begin{pmatrix}H_L&V_{LC}&0\\V_{CL}&H_C&V_{CR}\\0&V_{RC}&H_R\end{pmatrix},
\qquad V_{aC}=V_{Ca}^\dagger ,\quad a=L,R .
\label{eq:H}
\end{equation}
The leads are semi-infinite and periodic. Atomic units are used, so that $\hbar=e=1$. Until the current is discussed, one spin direction is counted.

A stationary state $\psi$ of energy $E$ obeys
\begin{align}
(E-H_L)\psi_L&=V_{LC}\psi_C,\label{eq:L}\\
(E-H_C)\psi_C&=V_{CL}\psi_L+V_{CR}\psi_R,\label{eq:C}\\
(E-H_R)\psi_R&=V_{RC}\psi_C.\label{eq:R}
\end{align}
Let an electron come in from the left. If the left lead were isolated, the incoming wave would be reflected completely at its end and form a standing state $\varphi$ with $(E-H_L)\varphi=0$. The coupling adds a wave radiated by $C$. With the retarded Green functions
\begin{equation}
g_a=\lim_{\eta\to0^+}(E+i\eta-H_a)^{-1},
\end{equation}
the solutions of \eqref{eq:L} and \eqref{eq:R} are
\begin{equation}
\psi_L=\varphi+g_LV_{LC}\psi_C,\qquad \psi_R=g_RV_{RC}\psi_C .
\label{eq:leads}
\end{equation}
The sign of $i\eta$ selects outgoing waves: a wave moving away from $C$ with speed $v$ acquires the wave number shift $i\eta/v$ along its direction of motion and so decays with distance, as the bounded inverse requires. The incoming part of $\psi_L$ is therefore that of $\varphi$ alone.

Inserting \eqref{eq:leads} in \eqref{eq:C} gives
\begin{equation}
(E-H_C)\psi_C=V_{CL}\varphi+V_{CL}g_LV_{LC}\psi_C+V_{CR}g_RV_{RC}\psi_C .
\end{equation}
Define the self-energies $\Sigma_a=V_{Ca}g_aV_{aC}$ and collect the terms in $\psi_C$:
\begin{equation}
\psi_C=G\,V_{CL}\varphi,\qquad G=(E-H_C-\Sigma_L-\Sigma_R)^{-1}.
\label{eq:psiC}
\end{equation}
The inverse fails to exist at the energy of a state bound in $C$ and its surroundings. Such isolated energies are excluded, as are the edges of the lead subbands, where the wave velocity vanishes.

\subsection{The flux that leaves}

The time-dependent equation in the right lead is $i\dot\psi_R=H_R\psi_R+V_{RC}\psi_C$. With $N_R=\psi_R^\dagger\psi_R$,
\begin{equation}
\dot N_R=-i\psi_R^\dagger H_R\psi_R-i\psi_R^\dagger V_{RC}\psi_C+\text{c.c.}
\end{equation}
The first term is imaginary because $H_R$ is Hermitian, and it cancels against its conjugate. What remains is the flux through the link from $C$ to $R$. With $z=\psi_R^\dagger V_{RC}\psi_C$ it is
\begin{equation}
J_R=-i(z-z^*)=2\,\mathrm{Im}\,z .
\label{eq:link}
\end{equation}
In a stationary state the same flux passes through every cross-section further out, so no charge accumulates in any finite piece of lead. From \eqref{eq:leads}, $\psi_R^\dagger=\psi_C^\dagger V_{CR}g_R^\dagger$, hence $z=\psi_C^\dagger\Sigma_R^\dagger\psi_C$ and
\begin{equation}
J_R=-i\psi_C^\dagger(\Sigma_R^\dagger-\Sigma_R)\psi_C=\psi_C^\dagger\Gamma_R\psi_C,
\qquad \Gamma_a=i(\Sigma_a-\Sigma_a^\dagger).
\label{eq:JR}
\end{equation}
Thus $\Gamma_R$ turns the amplitude on the conductor into the rate of escape to the right.

\subsection{The broadening as a sum over channels}

Let $\varphi_k$ be the eigenstates of the isolated left lead. Their completeness gives
\begin{align}
g_L-g_L^\dagger&=\sum_k\varphi_k\varphi_k^\dagger
\left[\frac1{E-E_k+i\eta}-\frac1{E-E_k-i\eta}\right]\nonumber\\
&=-2\pi i\sum_k\delta(E-E_k)\,\varphi_k\varphi_k^\dagger ,
\end{align}
since the bracket equals $-2i\eta/[(E-E_k)^2+\eta^2]$. Multiplication by $i$ and by the couplings yields
\begin{equation}
\Gamma_L(E)=2\pi\sum_k\delta(E-E_k)\,V_{CL}\varphi_k\varphi_k^\dagger V_{LC}.
\label{eq:spectral}
\end{equation}
This matrix has no negative eigenvalue. In the continuum the states carry an energy and a channel index $n$, with $\langle\varphi_{En}|\varphi_{E'n'}\rangle=\delta_{nn'}\delta(E-E')$. The sum over $k$ becomes $\sum_n\int dE'$, and
\begin{equation}
\Gamma_L=\sum_n w_nw_n^\dagger,\qquad w_n=\sqrt{2\pi}\,V_{CL}\varphi_{En}.
\label{eq:w}
\end{equation}

\subsection{The flux that arrives}

A probability needs the incoming flux of $\varphi_{En}$. Group the atoms of the lead into cells so large that only neighbouring cells are coupled, with $(H\psi)_j=h\psi_j+\tau\psi_{j+1}+\tau^\dagger\psi_{j-1}$. A Bloch wave $\psi_j=A\,e^{ikj}u$ with $u^\dagger u=1$ has $E=u^\dagger(h+\tau e^{ik}+\tau^\dagger e^{-ik})u$. By \eqref{eq:link}, its flux from cell $j$ to $j+1$ is $2\,\mathrm{Im}(\psi_{j+1}^\dagger\tau^\dagger\psi_j)=2|A|^2\,\mathrm{Im}\,y$ with $y=e^{-ik}u^\dagger\tau^\dagger u$. On the other hand, since $u$ is a normalized eigenvector, its own variation does not contribute to the derivative of $E$, and
\begin{equation}
v=\frac{dE}{dk}=u^\dagger(i\tau e^{ik}-i\tau^\dagger e^{-ik})u=i(y^*-y)=2\,\mathrm{Im}\,y .
\end{equation}
The flux is $|A|^2v$. If several waves of one energy with different real $k$ are present, the cross term of any pair would vary from cell to cell, while the flux cannot; the cross terms vanish. The same holds when waves that decay from an end are added. A decaying wave paired with its growing partner can carry a cross flux, but growing waves do not occur in a semi-infinite lead. If two waves share the same $k$, they are chosen to diagonalize the velocity.

The isolated left lead occupies $j\le0$. Its standing state has an incoming wave of amplitude $A$ in channel $n$, outgoing waves of amplitudes $Ar_{mn}$, and parts that decay from the end. Conservation of flux requires $\sum_m|v_m||r_{mn}|^2=v_n$. The overlap of two such states contains half-infinite sums,
\begin{equation}
\sum_{j\le0}e^{iqj}=\frac{1}{1-e^{-i(q-i0)}}\simeq\pi\delta(q)-i\,\mathrm{P}\frac1q
\quad (q\to0).
\end{equation}
The terms without a delta function must cancel, because eigenstates of different energies are orthogonal. With $\delta(k-k')=|v|\,\delta(E-E')$ the delta functions add to
\begin{equation}
\pi|A|^2\Big[v_n+\sum_m|v_m||r_{mn}|^2\Big]\delta(E-E')=2\pi|A|^2v_n\,\delta(E-E').
\end{equation}
States with different incoming channels are orthogonal for the same reason: flux conservation for every superposition of them forces $\sum_m|v_m|r_{mn}^*r_{mn'}=0$ when $n\ne n'$. Energy normalization thus means $|A|^2=1/(2\pi v_n)$, and the incoming flux is
\begin{equation}
J_{\rm in}=|A|^2v_n=\frac1{2\pi},
\label{eq:in}
\end{equation}
the same for every channel. A slow channel has more states per unit energy, and this compensates its low speed.

\subsection{The trace and the exchange of leads}

Equations \eqref{eq:psiC}, \eqref{eq:JR} and \eqref{eq:in} give the probability that channel $n$ is transmitted:
\begin{equation}
P_n=2\pi\,\varphi_{En}^\dagger V_{LC}G^\dagger\Gamma_RGV_{CL}\varphi_{En}
=w_n^\dagger G^\dagger\Gamma_RGw_n .
\label{eq:Pn}
\end{equation}
Writing the number as a trace and summing with \eqref{eq:w},
\begin{equation}
T_{R\leftarrow L}=\sum_nP_n=\mathrm{Tr}\Big[G^\dagger\Gamma_RG\sum_nw_nw_n^\dagger\Big]
=\mathrm{Tr}[\Gamma_RG\,\Gamma_LG^\dagger].
\label{eq:RL}
\end{equation}
This is \eqref{eq:caroli} with the leads exchanged. To bring it to the stated order, let $\Gamma=\Gamma_L+\Gamma_R$ and note that
\begin{equation}
(G^\dagger)^{-1}-G^{-1}=\Sigma_L+\Sigma_R-\Sigma_L^\dagger-\Sigma_R^\dagger=-i\Gamma .
\end{equation}
Multiply by $G$ on the left and $G^\dagger$ on the right, or the other way round. Both products of the left side equal $G-G^\dagger$, so
\begin{equation}
G-G^\dagger=-iG\Gamma G^\dagger=-iG^\dagger\Gamma G .
\label{eq:id}
\end{equation}
Now multiply $G\Gamma G^\dagger=G^\dagger\Gamma G$ by $\Gamma_L$ and take the trace:
\begin{align}
&\mathrm{Tr}[\Gamma_LG\Gamma_LG^\dagger]+\mathrm{Tr}[\Gamma_LG\Gamma_RG^\dagger]\nonumber\\
&\quad=\mathrm{Tr}[\Gamma_LG^\dagger\Gamma_LG]+\mathrm{Tr}[\Gamma_LG^\dagger\Gamma_RG].
\end{align}
The first terms on the two sides are cyclic rearrangements of each other and cancel. Cyclic rearrangement of the last term then gives
\begin{equation}
\mathrm{Tr}[\Gamma_LG\Gamma_RG^\dagger]=\mathrm{Tr}[\Gamma_RG\Gamma_LG^\dagger],
\label{eq:swap}
\end{equation}
which proves \eqref{eq:caroli}. Time-reversal symmetry was not used, so the equality survives a magnetic field.

The choice of cut is now settled. $P_n$ is a ratio of fluxes in one scattering state of the whole wire. Renaming a clean lead layer as part of $C$ alters neither the state nor its fluxes.

\subsection{Unitarity and two limits}

Let the columns of $W$ be the vectors $w_n$ of all open channels of both leads, so that $WW^\dagger=\Gamma$, and let $S=1-iW^\dagger GW$. Then
\begin{align}
S^\dagger S&=1-iW^\dagger(G-G^\dagger)W+W^\dagger G^\dagger\Gamma GW\nonumber\\
&=1-W^\dagger G^\dagger\Gamma GW+W^\dagger G^\dagger\Gamma GW=1 ,
\label{eq:S}
\end{align}
by the second form of \eqref{eq:id}. The block of $S$ from $L$ to $R$ is $-iW_R^\dagger GW_L$, and the sum of its squared moduli is the trace \eqref{eq:RL}. Rows and columns of a unitary matrix have unit norm, so $T$ cannot exceed the number of open channels in either lead.

For a single orbital in $C$ all matrices are numbers. With $\tilde\varepsilon=H_C+\mathrm{Re}(\Sigma_L+\Sigma_R)$ and $\mathrm{Im}\,\Sigma_a=-\Gamma_a/2$,
\begin{equation}
T=\frac{\Gamma_L\Gamma_R}{(E-\tilde\varepsilon)^2+(\Gamma_L+\Gamma_R)^2/4}.
\end{equation}
For weak coupling this is a narrow resonance. Its height is $4\Gamma_L\Gamma_R/(\Gamma_L+\Gamma_R)^2$, which is one for equal couplings however weak they are.

The second limit can be worked by hand. In a chain with hopping $-t$ and site energies zero, one site is raised by $U$. Removing the first site of a semi-infinite chain leaves the same chain, so its end Green function obeys $g=1/(E-t^2g)$. At $E=0$ this gives $t^2g^2=-1$, and the retarded root is $g=-i/t$. Hence $\Sigma_L=\Sigma_R=-it$ and $\Gamma_L=\Gamma_R=2t$. For $t=U=1$ eV,
\begin{equation}
G=\frac1{-1+2i}=-0.2-0.4i\ \text{eV}^{-1},\qquad
T=2\times2\times(0.04+0.16)=0.80 .
\end{equation}
Wave matching confirms it. Put $e^{ikj}+re^{-ikj}$ on the left and $s\,e^{ikj}$ on the right of the raised site $j=0$. Continuity gives $r=s-1$. With $E=-2t\cos k$, the equation at the site becomes $(-2t\cos k-U)s=2it\sin k-2ts\,e^{ik}$, so $s=2it\sin k/(2it\sin k-U)$. At the band centre, $k=\pi/2$ and $|s|^2=4t^2/(4t^2+U^2)=4/5$.

\section{Current from separately filled leads, and a comparison}

The following is carried over. The conductor $C$ has Hamiltonian $H_C$ and couplings $V_{Ca}=V_{aC}^\dagger$ to leads $a=L,R$, which have Hamiltonians $H_a$, eigenstates $\varphi_{ak}$ of energy $E_{ak}$ and retarded Green functions $g_a$. Further, $\Sigma_a=V_{Ca}g_aV_{aC}$, $\Gamma_a=i(\Sigma_a-\Sigma_a^\dagger)$, $\Gamma=\Gamma_L+\Gamma_R$ and $G=(E-H_C-\Sigma_L-\Sigma_R)^{-1}$. Two results of matrix algebra are needed:
\begin{align}
\Gamma_a(E)&=2\pi\sum_k\delta(E-E_{ak})\,V_{Ca}\varphi_{ak}\varphi_{ak}^\dagger V_{aC},\label{eq:spec2}\\
G-G^\dagger&=-iG\,\Gamma G^\dagger .\label{eq:id2}
\end{align}
The first half found $T=\mathrm{Tr}[\Gamma_LG\Gamma_RG^\dagger]$ as a sum of transmission probabilities. The second derivation speaks of neither waves nor channels. It prepares two separate leads, joins them to the conductor and waits until the current is steady.

Scattering states have given the transmission as $T=\mathrm{Tr}[\Gamma_LG\Gamma_RG^\dagger]$ and shown that clean lead layers may be counted as part of the conductor without changing it. It remains to derive the current from separately filled leads, compare the assumptions of the two derivations, and test the formula on a wire with a model grain boundary.
